Adatom current from a non-incorporating side facet to the ridge top, part 2

A long ridge grows through a stripe opened in a mask. Atoms landing on its two smooth side facets wander as adatoms until they desorb or cross the top edge and feed the top, of width w. The quantity sought is J, the number crossing per unit edge length and time from one facet.

Let x run up the facet from the mask (x = 0) to the edge (x = s). Adatoms of density n arrive at rate F per facet area, diffuse with coefficient D and desorb after a mean time τ:

D n″ − n/τ + F = 0.   (1)

With λ = √(Dτ), S = s/λ, a reflecting mask and an absorbing edge (n = 0), the current is J₀ = F λ tanh S. An adatom landing at x reaches the edge with probability p(x) = cosh(x/λ)/cosh S, which weights any varying source. For an arrival rate (F/2)(1 + x/s),

J = F λ tanh S − (F λ²/(2s)) (1 − 1/cosh S).   (6)

If the top incorporates every atom that reaches it, and would grow at R₀ by direct arrival alone, its mean growth rate is

R = R₀ [1 + 2J/(F w)].   (7)

If the edge density is n_e instead of zero,

J = (F − n_e/τ) λ tanh S.   (8)

The example is a GaAs ridge with vertical sidewalls, limited by gallium, at T = 900 K (k_B T = 0.07756 eV). The hop length is a = 0.40 nm, the attempt rate ν = 10¹³ per second, the diffusion barrier E_diff = 0.60 eV and the desorption energy E_des = 1.90 eV. Then τ = 4.36 ms and λ = 873 nm. On top and sides F = 1.109 per nm² and second; R₀ = 0.050 nm/s and w = 200 nm. Effects are evaluated one at a time for s = 1000 nm, where S = 1.146, J₀/F = 712.5 nm and the ideal R is 0.41 nm/s. An absorbing mask gives 0.63 J₀; an additional barrier at the edge also lowers J.

**Stage 6: a real top surface**

The absorbing edge stands for a top surface that incorporates atoms quickly. To see how quickly is enough, treat the top as a second diffusion region. Let z be the distance inward from the edge, with the middle of the top at z = w/2. On the top, adatoms disappear after a mean time τ_t, mainly by incorporation. Take the same D and F as on the facet, and let the density be continuous across the edge. Define λ_t = √(Dτ_t) and W = w/(2λ_t).

The two sides of the ridge are alike, so the density has zero slope at z = w/2. The solution on the top with this property is

n(z) = Fτ_t + B cosh[(w/2 − z)/λ_t].

The current entering the top at z = 0 is −D n′(0) = (D B/λ_t) sinh W. Setting it equal to J gives B = Jλ_t/(D sinh W), and the edge density is

n_e = Fτ_t + (Jλ_t/D) coth W.

Insert this in (8). The first term involves τ_t/τ = λ_t²/λ². The second gives the factor λ_tλ/(Dτ) = λ_t/λ. Collecting the terms in J,

J = J₀ (1 − λ_t²/λ²) / [1 + (λ_t/λ) tanh S coth W].   (11)

When λ_t tends to zero at fixed w, coth W tends to 1 and J tends to J₀. When λ_t = λ, the top and the facet are equivalent and no net current flows. When w tends to zero, coth W diverges and J vanishes, since there is no top surface left to take the adatoms. The mean loss rate on the top, 1 + 2J/(Fw) in units of F, then tends to the finite value λ²/λ_t², whereas (7) with the ideal current would diverge.

The local loss rate on the top is n/τ_t. In units of F it is

at the edge: 1 + J coth W/(Fλ_t),
at the centre: 1 + J/(Fλ_t sinh W).   (12)

The parts above 1 have the ratio cosh W. This reveals a tension between two idealizations. A small λ_t makes the edge a good sink, but it also concentrates the delivered atoms near the edge. The edge rate exceeds the centre rate by (J/(Fλ_t)) tanh(W/2). If J is small compared with Fλ_t, as for a facet much shorter than λ_t, the top therefore stays nearly flat at any width, even though on a narrow top the delivered share 2J/(Fw) can exceed the direct supply. Otherwise a nearly flat top needs λ_t well above w/2, so that cosh W is close to 1, unless some further process redistributes the material. In that case coth W is close to 2λ_t/w, and the second term in the denominator of (11) is about 2λ_t² tanh S/(λw). For S of order 1 or more, both idealizations then hold only if w/2 ≪ λ_t ≪ √(λw/2), which requires a top much narrower than λ. For w = 20 nm and λ_t = 30 nm, (11) gives 0.92 J₀ while the edge rate exceeds the centre rate by under 6%. For w = 200 nm the two bounds are 100 nm and about 300 nm, too close for both to be met: at λ_t = 200 nm the edge rate exceeds the centre rate by about 10%, but the current has fallen to 0.67 J₀.

Take λ_t = 100 nm, so that W = 1. Equation (11) gives

J/J₀ = (1 − 0.0131)/(1 + 0.1146 × 0.8164 × 1.313) = 0.88.

The edge loses adatoms at 9.2 F and the centre at 6.3 F. Even with a current 12% below the ideal one, this top would not stay flat in the model. A numerical solution of the joined facet and top agreed with (11) and with both rates in (12) to within two parts in 10⁴.

The mean loss rate is 1 + 2J/(Fw) = 1 + 2 × 0.879 × 712.5/200 = 7.3 in units of F, against 8.1 for the ideal sink. If desorption from the top also has the lifetime τ, it accounts for a fraction τ_t/τ of the loss, or 1.3%. The mean growth rate is then about 0.36 nm/s instead of 0.41 nm/s.

**Stage 7: an edge that moves**

The ridge grows while the adatoms diffuse, so s increases at a speed v. The steady solution can follow the edge if growth during an adatom's lifetime is small compared with λ. The first correction shows how small it is.

Let n₀ be the steady density for the present value of s. The full equation is ∂n/∂t = D n″ − n/τ + F. To first order in v, the time derivative may be evaluated with n₀, where it equals v ∂n₀/∂s. Moved to the other side, it acts as a negative source. From n₀ = Fτ[1 − cosh(x/λ)/cosh S],

∂n₀/∂s = (Fτ/λ) cosh(x/λ) sinh S/cosh² S.

Weighting this source by p(x) gives the change in current:

ΔJ = −v (Fτ/λ) (sinh S/cosh³ S) ∫₀^s cosh²(x/λ) dx.

Because cosh² u = (1 + cosh 2u)/2, the integral is λ[S/2 + sinh(2S)/4]. Division by J₀ = Fλ sinh S/cosh S leaves

ΔJ/J₀ = −(vτ/λ) [S/2 + sinh(2S)/4]/cosh² S.   (13)

The sign is negative because a lengthening facet must keep some arrivals to build up its density. On a short facet nearly all of the stored amount is taken from the edge current. At S = 1.146 about three quarters of it is, and on a long facet half; the rest comes from reduced desorption. An absorbing edge has n = 0, so its motion sweeps up no additional adatoms.

With v = 0.41 nm/s, vτ/λ is 2 × 10⁻⁶ and the relative change is −1.2 × 10⁻⁶. It is negligible here. To test (13) where the effect is visible, the time-dependent equation was solved with vτ/λ = 0.02 while S grew from 0.8 to 1. The change in current at S = 1 agreed with (13) to within 5% of that change; terms of order v² are omitted from the formula.

**Stage 8: shading, slow incorporation and temperature**

If the arrival rate falls linearly to half at the foot, formula (6) gives 0.77 J₀. The mean arrival rate is 0.75 F. The current falls slightly less than the mean, because the missing adatoms are mostly those with the poorest chance of reaching the edge.

If the facet does incorporate adatoms slowly, with a mean time τ_i, the loss rate in (1) becomes 1/τ + 1/τ_i. The derivation is otherwise unchanged, and λ is replaced by

λ_i = λ/√(1 + τ/τ_i).

For τ_i = 10τ this is 832 nm, and the current is 0.974 J₀. The facet now also grows sideways. Of the atoms not delivered to the top, one part in eleven enters the facet, since the two loss rates are in the ratio 10 to 1. The undelivered part is 1000 − 0.974 × 712.5 = 306 nm in units of F. One eleventh of it, spread over 1000 nm, gives a mean sideways growth rate of about 0.03 R₀.

At fixed F and s, temperature acts on the ideal current J₀ only through λ; an edge barrier or a top in equilibrium adds a dependence of its own. Multiplying D = (a²ν/4) exp(−E_diff/k_B T) by τ = exp(E_des/k_B T)/ν gives

λ = (a/2) exp[(E_des − E_diff)/(2k_B T)].   (14)

The attempt rate ν cancels because it was taken to be the same for both processes. With E_des − E_diff = 1.30 eV, λ is 1056 nm at 880 K and 727 nm at 920 K. At fixed F and s, J₀ changes by +9% and −10%. It changes less than λ does, as differentiation of J₀ shows:

(λ/J₀) dJ₀/dλ = 1 − S/(sinh S cosh S) = 1 − 2S/sinh(2S).

This sensitivity tends to zero for a short facet, which collects nearly everything as long as λ stays much larger than s. It tends to 1 for a long one.

**Stage 9: adatoms that meet**

The density is highest at the foot, where it is Fτ(1 − 1/cosh S) = 2.0 × 10⁻³ per nm². One site in about 3000 is occupied, so blocking is weak. This does not mean that adatoms seldom meet. An adatom that lives for a time τ makes 4Dτ/a² = 1.9 × 10⁷ hops. If site occupation is treated as uncorrelated and the foot density is used throughout, about 6 × 10³ of those hops lead towards an occupied site.

This is an order-of-magnitude estimate. It includes repeated meetings with the same partner, and it overstates the density higher on the facet. It is still far above one. The linear equation therefore needs more than low coverage: clusters large enough to survive must not form. Dilute pairs that neither move nor desorb, and that dissolve again as often as they form, leave the steady current unchanged; the danger is their growth into lasting islands. If stable islands do form, the facet incorporates material and the assumption behind J₀ fails. The barriers used here do not decide whether this happens, because the binding energy of a pair is not among them. The driving force is present, however. The desorption flux at the foot is F(1 − 1/cosh S) = 0.47 per nm² and second, while tabulated vapour pressures give roughly 0.2 per nm² and second for liquid gallium at 900 K. If the desorbing species is atomic gallium, the adatoms at the foot are supersaturated even with respect to gallium droplets, and only slow nucleation keeps the facet inert.

**Beside a real ridge**

Selective epitaxy of GaAs does produce ridges with smooth low-index sidewalls, and 900 K lies within the rough range of growth temperatures. The direct rate of 0.18 µm/h is slow, though the resulting top rate of about 1.5 µm/h is ordinary. The least certain input is λ, which depends on the facet, the arsenic supply and the surface chemistry. It also depends on direction. Vertical low-index walls are usually {110} planes, whose surface cell is rectangular and whose diffusion is anisotropic, unlike the square lattice assumed here. Only the component of D up the facet enters λ; with the hop length kept at 0.40 nm, a barrier 0.2 eV higher in that direction would give λ = 240 nm and a current of 0.34 J₀. The geometry matters too. With the 0.40 nm × 0.565 nm cell of a {110} plane and the higher barrier on the [001] hops, a wall rising along [001] has λ = 340 nm and 0.47 J₀, while a wall rising along [111] mixes both kinds of hop and has λ = 739 nm and 0.91 J₀. By (14), an error of 0.1 eV in E_des − E_diff changes λ by a factor exp(0.1/0.155) = 1.9. For the 1000 nm facet at fixed F, this moves the current to 1.26 J₀ or 0.63 J₀.

Equal arrival on the top and the sides is also an idealization. It suits a precursor that sticks rarely and spreads evenly in the gas, and it fails for a directed beam or a shaded foot. If the precursor arrives isotropically without gas collisions, sticks on first contact and is not re-emitted by the mask, a vertical wall receives half the flux of the top at every height, and the current is halved. The shading considered above costs 23%, and an absorbing mask would cost 37%. The fall to one half at the foot is an assumed profile. For an isolated ridge with isotropic collision-free arrival, sticking on first contact and a mask that re-emits everything, the foot receives about 0.8 of the flux at the edge, which costs only about 5%. The real top surface, with its assumed λ_t, equal D and continuous density, costs 12%; at the same λ_t and continuous density, a diffusion barrier on the top 0.1 eV higher raises this to 34%, and one 0.1 eV lower reduces it to 4%. These are sizes within the model and not measured corrections. Three further effects lie outside it. Desorbed atoms are counted as lost, yet they can return from the mask or land on a neighbouring wall. With collision-free flight, a mask that re-emits everything and fixed F, this raises the current of the 1000 nm facet by about 3% for an isolated ridge and by about 20% with neighbours 1000 nm away; for a 3000 nm facet at that spacing it more than doubles the current. In vapour-phase selective epitaxy, precursor that is not consumed over the mask diffuses through the gas to the opening. This raises F and enhances growth without any sidewall transport, so an observed enhancement cannot be assigned to the tanh law alone. Incorporation on the top is also treated as irreversible. A top in equilibrium holds a finite density n_e, and by (8) the current falls by the fraction n_e/(Fτ). For atomic gallium, with the evaporation flux of the liquid as an upper bound on n_e/τ, this is at most roughly 15 to 18% at 900 K and 33 to 38% at 920 K, the ranges reflecting the spread of the vapour-pressure data. At this upper bound the current at 920 K would be about 0.7 of its value at 900 K, against 0.90 for J₀. The bound is reached only where the crystal coexists with liquid gallium; an arsenic excess lowers n_e in inverse proportion to the square root of the As₂ pressure.

For a facet much shorter than λ, with uniform arrival, a reflecting mask, a fast and irreversible sink at the top and no stable islands, the current is close to F s and depends little on the kinetic parameters. A top in equilibrium replaces F by F − n_e/τ at every length, and that factor does depend on temperature. For a much longer facet under the conditions first named, with the fast and irreversible sink and no return of desorbed atoms, the current is close to Fλ (the top of stage 6 lowers it to 0.86 Fλ). For that ideal sink a relative uncertainty in λ becomes an equal relative uncertainty in the current. By (7), its effect on the growth rate is smaller, because the direct supply to the top does not depend on λ, though for w = 200 nm it is smaller only by about a tenth. The numerical output lists the values for the lengths between.

Calculated quantities

```
Temperature: 900 K; kT: 0.07756 eV
Attempt rate: 1.0e+13 1/s; hop length: 0.40 nm
Diffusion barrier: 0.60 eV; desorption: 1.90 eV
Diffusion coefficient D: 1.747e-06 cm2/s = 1.747e+08 nm2/s
Desorption lifetime tau: 4.360 ms
Diffusion length lambda: 872.7 nm
GaAs cell edge: 0.565 nm; Ga density: 22.18 1/nm3
Direct growth rate R0: 0.050 nm/s; top width w: 200 nm
Arrival rate F: 1.1089 1/(nm2 s)
Facet length, s/lambda, J, collected fraction, mean top growth rate:
  100 nm, 0.1146, 110.4 1/(nm s), 0.9956, 0.0998 nm/s
  300 nm, 0.3438, 320.2 1/(nm s), 0.9624, 0.1944 nm/s
  1000 nm, 1.1459, 790.0 1/(nm s), 0.7125, 0.4062 nm/s
  3000 nm, 3.4376, 965.7 1/(nm s), 0.2903, 0.4855 nm/s
Long-facet limit F*lambda: 967.7 1/(nm s)
Half of arrivals collected at s/lambda = 1.9150, s = 1671 nm
All lines below: facet length 1000 nm
tanh(s/lambda): 0.8164; J/F: 712.5 nm
Arrival probability from the foot: 0.5775
Top diffusion length: 100 nm; (lambda_t/lambda)^2: 0.0131
J with real top surface / ideal J: 0.8789
Top loss rate / F: edge 9.222, centre 6.328
J ratio, edge barrier 0.0 eV: 0.99963
J ratio, edge barrier 0.2 eV: 0.99509
J ratio, edge barrier 0.4 eV: 0.93896
J ratio, absorbing mask: 0.6339
J ratio, arrival halved at foot, linear rise: 0.7742
J ratio, facet incorporation time 10 tau: 0.9743; lambda becomes 832.1 nm
Relative change of J by edge motion: -1.22e-06
At 880 K: lambda 1055.8 nm, J ratio 1.0944
At 920 K: lambda 727.3 nm, J ratio 0.8982
Adatom density at foot: 2.043e-03 1/nm2; coverage: 3.27e-04
Hops per lifetime: 1.904e+07
Hops per lifetime meeting an adatom, foot density: 6.22e+03
```
